Fixed charge for a 100 mV flat-band shift: interface and gate limits

**1. One voltage and two very different densities**

Suppose that the flat-band voltage of a gate stack with 1 nm equivalent oxide thickness has moved by 100 mV. Multiplying the shift by the capacitance per area and dividing by the elementary charge gives about 2.2×10¹² charges per cm². That number assumes that the charge lies at the silicon interface. If it lies 0.5 nm from the gate, inside a dielectric of relative permittivity 19.5, the same conversion is too small by a factor of ten. The missing quantity is the electrical distance of the charge from the gate.

Let x run from the gate, x = 0, to the silicon surface, x = x_s. The insulator has permittivity ε(x), and ε_ox = 3.9 ε₀ is that of SiO₂. Define the SiO₂-equivalent distance from the gate by

s(x) = ε_ox ∫₀ˣ dx′/ε(x′).

The equivalent oxide thickness, written T below, is s(x_s). It counts the dielectric layers and nothing else. A sheet at position a contains N fixed charges per area, each +q. Its equivalent distance is s = s(a).

The gate is first taken as an ideal conductor and the dielectrics as linear. The fixed charge does not respond to bias, and N is uniform along the surface. The gate voltage V_G is measured from the flat-band voltage of the same stack without fixed charge, so the work-function difference is already subtracted. Potentials are measured from the neutral silicon bulk.

**2. The shift and its sign**

Let D be the displacement along +x, and let D_s be its value just inside the silicon. Gauss's law across the positive sheet reads

D(after sheet) − D(before sheet) = qN.

There is no other charge in the insulator. Therefore D = D_s between the sheet and the silicon, and D = D_s − qN between the gate and the sheet. The electric field is D/ε, and the potential falls along the field. With surface potential ψ_s,

V_G − ψ_s = ∫₀^{x_s} D dx/ε
= D_s ∫₀^{x_s} dx/ε − qN ∫₀ᵃ dx/ε
= D_s T/ε_ox − qN s/ε_ox.

At flat band the silicon is neutral everywhere, so ψ_s = 0 and D_s = 0. The flat-band shift is

ΔV_FB = −qN s/ε_ox.  (1)

Positive charge moves flat band to negative gate voltage. The gate surface charge equals D at x = 0, which is −qN: at flat band the whole image charge is on the gate. This is why distance is counted from the gate. A sheet close to the gate forms a thin capacitor with it, and the voltage across that capacitor is small.

The relation before setting ψ_s = 0 says more. In this one-dimensional model, with the silicon in equilibrium, D_s is fixed by ψ_s through the silicon alone. For any given ψ_s the fixed charge therefore adds the same term, −qNs/ε_ox, to V_G. The whole curve of surface potential against gate voltage moves rigidly. Charge that fills or empties with bias would break this argument.

Let U = |ΔV_FB| > 0 be the wanted magnitude. Solving (1) for the density gives

N = ε_ox U/(q s).  (2)

For a distribution ρ(x) of one sign, the contributions of thin slices add:

ΔV_FB = −(1/ε_ox) ∫ ρ(x) s(x) dx.

If the total number per area is N = ∫ρ dx/q, this is (1) with s replaced by the charge-weighted mean

s̄ = ∫ρ s dx/∫ρ dx.

The width of the distribution does not enter separately.

**3. Charge near the silicon: leading order and first correction**

For charge at the silicon interface s = T, and (2) becomes

N_I = ε_ox U/(qT).

Now let the mean position of the charge be set back from the interface by an equivalent distance b, so that s = T − b. The small parameter is u = b/T. Then

N = ε_ox U/[q(T − b)] = N_I/(1 − u).

Since (1 − u)(1 + u) = 1 − u², the quotient can be separated with its remainder:

1/(1 − u) = 1 + u + u²/(1 − u).

The leading result and first correction are therefore

N ≈ N_I (1 + b/T), for b ≪ T.  (3)

The correction is positive because charge closer to the gate is less effective. The ratio of approximation (3) to the full result is (1 + u)(1 − u) = 1 − u². The approximation is thus low by a fraction u² of the full density. A setback of one tenth of T raises the estimate by 10% and leaves an error of 1%. The interface estimate is robust: an uncertainty in position that is small compared with T changes it by only a small fraction.

**4. Charge near the gate: leading order and first correction**

Let the sheet lie at physical distance a from the gate, inside a dielectric of relative permittivity κ. Then s = 3.9a/κ, and (2) gives

N = ε_ox U κ/(3.9 q a) = κε₀U/(qa).  (4)

The total thickness has disappeared: N is the density that puts U across the thin capacitor between gate and sheet. It grows as 1/a, so "near the gate" does not define a density until a is stated.

Suppose that the position is a₀ + δ instead of a₀, and let η = δ/a₀. From (4),

N(a₀ + δ) = N(a₀)/(1 + η) ≈ N(a₀)(1 − δ/a₀).  (5)

The ratio of (5) to the full result is (1 − η)(1 + η) = 1 − η². This has the same form as in Section 3, but δ is now compared with the small distance a₀. For a small physical displacement δ, the relative change of the density has magnitude |δ|/a₀ near the gate, against |δ|/T for charge displaced into SiO₂ from the silicon interface. The near-gate answer is therefore the more sensitive one when a₀ < T, and it changes by a large factor when the displacement brings the charge much closer to the gate.

As a → 0, (4) diverges: charge on an ideal gate plane produces no shift. A real gate is not an ideal plane, and its screening charge has a finite depth. The first effect of that depth follows from a linear screening model. Let the gate occupy x < 0, with background permittivity ε_g and screening length λ. The deviation of the potential from its value deep in the gate, w = φ − V_G, obeys

d²w/dx² = w/λ², so w = w₀ exp(x/λ).

At the gate surface D = −ε_g dw/dx = −ε_g w₀/λ. At flat band D = −qN there, hence w₀ = qNλ/ε_g. The gate surface is at potential V_G + w₀. The drop from this surface to the silicon is still −qNs/ε_ox, and the silicon is at zero potential. Therefore

V_G + qNλ/ε_g = −qNs/ε_ox,
ΔV_FB = −(q/ε_ox) N (s + s_g), with s_g = ε_ox λ/ε_g.

The required density is

N = ε_ox U/[q(s + s_g)].  (6)

There are two limits. If s_g ≪ s,

N ≈ [ε_ox U/(qs)] (1 − s_g/s).

If s ≪ s_g,

N ≈ [ε_ox U/(q s_g)] (1 − s/s_g).

In this model the divergence is cut off, and charge on the gate surface does shift flat band. The relative correction s_g/s is larger for near-gate charge than for interface charge by the inverse ratio of their equivalent distances. The model is a continuum one. It places the centre of the screening charge inside the gate by construction. If λ is comparable with atomic spacings, that centre may lie on either side of the nominal gate plane, and (6) then guarantees neither the size nor the sign of the correction.

The thickness convention matters here. A measured capacitance contains, in series with the dielectric, both s_g and the finite capacitance of the silicon charge layer. The silicon part does not enter the flat-band shift and has to be removed first. If T has been inferred from a capacitance corrected in this way but still including s_g, then T already stands for the dielectric thickness plus s_g. For charge at the silicon interface the penetration must not be added again.

**5. Numbers for a two-layer stack**

Take 2.50 nm of a dielectric with κ = 19.5 next to the gate, followed by 0.50 nm of SiO₂. These are round model parameters. The equivalent thickness is

T = 2.50 nm × 3.9/19.5 + 0.50 nm = 0.50 nm + 0.50 nm = 1.00 nm.

The capacitance per area is ε_ox/T = 0.03453 F/m². For U = 0.100 V the charge per area at the silicon interface is 0.03453 × 0.100 = 0.003453 C/m². Division by q = 1.602×10⁻¹⁹ C gives

N_I = 2.16×10¹⁶ m⁻² = 2.16×10¹² cm⁻².

For a sheet 0.5 nm from the gate, s = 0.5 nm × 3.9/19.5 = 0.100 nm. The required density is larger by T/s = 10:

N = 2.16×10¹⁷ m⁻² = 2.16×10¹³ cm⁻².

Conversely, N_I placed at this position shifts flat band by −10 mV instead of −100 mV. The factor of ten has two sources. The sheet is six times closer to the gate than the silicon surface is, 0.5 nm against 3.0 nm. In addition, the path from gate to sheet contains no low-permittivity SiO₂, which supplies half of T in only 0.50 nm.

Two intermediate cases show where expansion (3) stops being useful. At the boundary between the dielectrics s = 0.500 nm, so u = 0.5. The full density is 2N_I = 4.31×10¹⁶ m⁻², while (3) gives 1.5N_I, low by 25% of the full value. For charge spread uniformly through the high-permittivity layer, s̄ is half of 0.50 nm, or 0.250 nm, so u = 0.75. The full density is 4N_I = 8.62×10¹⁶ m⁻², while (3) gives 1.75N_I, low by 56%. Such charge calls for (2), not for the expansion about the silicon interface.

Near the gate, moving the sheet from 0.5 nm to 0.25 nm doubles the density to 4.31×10¹⁷ m⁻². Here η = −0.5, and (5) predicts a factor of 1.5, again low by 25%. Moving the sheet out to 1.0 nm halves the density to 1.08×10¹⁷ m⁻². Now η = 1, and (5) predicts zero: the displacement is no longer small and the expansion has failed. Gate penetration has similar leverage. By (6), s_g = 0.100 nm would halve the density needed at 0.5 nm from the gate, but would lower the interface density by only about 9%, with T still counting the dielectric alone.

The field between the gate and the near sheet is 0.100 V/0.5 nm = 2.0×10⁸ V/m at flat band. The voltage is modest, but it falls across a very short distance.

Formula (1) was tested against a numerical solution of the nonlinear Poisson equation for the stack on p-type silicon with 10²⁴ acceptors per m³ at 300 K. Flat band was located as the gate voltage of zero surface potential. All four placements gave −100 mV within the tolerance of 10⁻⁷ V. The rigid shift was tested away from flat band as well. The clean stack at −1.0 V and the stack with near-gate charge at −1.1 V both have ψ_s ≈ −0.18 V, on the accumulation side. At +1.0 V and +0.9 V both have ψ_s = 0.849 V, on the opposite side of flat band. The sheet at the silicon interface passed the same test. The calculation uses Boltzmann statistics. In the accumulation case the holes at the surface are degenerate, so the value −0.18 V belongs to this model and understates the band bending in real silicon. The rigid shift does not depend on that value. These calculations use an ideal gate and do not test the penetration model.

**6. Telling the locations apart**

Equation (1) contains the product Ns, so one flat-band voltage cannot determine both factors. Thickness series can separate some of the possibilities. Let T_h and T_i be the equivalent thicknesses of the high-permittivity layer and the SiO₂ interlayer, with T = T_h + T_i. Place N_Si charges per area at the silicon interface, N_mid at the internal boundary, and N_g at a fixed equivalent distance s_n from the gate. Superposition gives

ΔV_FB = −(q/ε_ox)(N_Si T + N_mid T_h + N_g s_n).  (7)

If only the interlayer is varied, T_h and s_n are constant, and

dΔV_FB/dT = −qN_Si/ε_ox.

If only the upper layer is varied, dT_h = dT, and

dΔV_FB/dT = −q(N_Si + N_mid)/ε_ox.

Give each sheet the density that would shift flat band by 100 mV alone at T = 1 nm. The total shift is then −300 mV. The interlayer series has slope −100 mV/nm, which returns N_Si = 2.16×10¹⁶ m⁻². The upper-layer series has slope −300 mV/nm. The difference of 200 mV/nm belongs to N_mid and returns 4.31×10¹⁶ m⁻². At T = 1 nm these two sheets account for −100 mV each, which leaves −100 mV for the near-gate charge.

That remainder is the same in every stack of both series. A work-function change of −100 mV, or a fixed dipole with the same potential step, would give identical data. The series establish that a constant term exists, but not its origin.

The separation also requires the densities to stay the same as the thickness changes. If the near-gate charge kept a fixed fraction f of the upper layer's thickness, then s_n = fT_h, and the second slope would acquire the extra term −qfN_g/ε_ox. A uniform volume density n in the upper layer behaves differently again. Its number per area is nt, with physical thickness t = κT_h/3.9, and its mean equivalent distance is T_h/2. Its shift is

−(q/ε_ox)(nκT_h/3.9)(T_h/2) = −qnκT_h²/(7.8 ε_ox).

The upper-layer series then curves, which is a sign that sheets of constant density alone do not describe the charge.

**7. Discrete charges and the limit of a single flat-band voltage**

The mean spacing N^(−1/2) is 6.8 nm for the interface density and 2.2 nm for the density 0.5 nm from the gate. In both cases it exceeds the physical distance from charge to gate, so the charges do not form a smooth sheet on that scale. The mean potential nevertheless has the sheet value in linear electrostatics.

To see this, put a charge at distance d from a grounded plane in a uniform dielectric ε. Its image is −q at distance d behind the plane. On a parallel plane at distance z > d, the potential at lateral distance r is

φ(r) = [q/(4πε)] {1/√[r² + (z − d)²] − 1/√[r² + (z + d)²]}.

Integrate with area element 2πr dr. An antiderivative of r/√(r² + c²) is √(r² + c²), and the difference of the two square roots vanishes as r → ∞. The lower limit leaves

∫φ 2πr dr = [q/(2ε)] [(z + d) − (z − d)] = qd/ε.

With N charges per area the mean potential is qNd/ε, equal in magnitude to the sheet shift. Numerical integration for N_I at d = 1 nm in SiO₂ gives 100 mV.

Silicon is not linear, and this produces the first correction due to discreteness. Let v = k_BT_abs/q be the thermal voltage, with T_abs the absolute temperature. Near flat band in p-type silicon, with acceptor density N_A and electrons neglected,

ρ = qN_A[exp(−φ/v) − 1] ≈ qN_A[−φ/v + φ²/(2v²)].

Average along the surface, choose V_G so that the mean surface potential is zero, and let y be the depth into the silicon. With L² = ε_Si v/(qN_A) and S(y) = qN_A⟨φ²⟩/(2v²), the averaged Poisson equation is

d²⟨φ⟩/dy² − ⟨φ⟩/L² = −S/ε_Si.

Multiply by exp(−y/L) and integrate from the surface into the bulk. After two integrations by parts the terms in ⟨φ⟩/L² cancel. The boundary terms vanish in the bulk, and ⟨φ⟩ = 0 at the surface, so

(d⟨φ⟩/dy) at y = 0 = (1/ε_Si) ∫₀^∞ S exp(−y/L) dy.

The mean displacement entering the silicon is D_s = −ε_Si d⟨φ⟩/dy, which is negative. By the relation of Section 2 it adds D_s T/ε_ox to the gate voltage:

δV = −(T/ε_ox) ∫₀^∞ [qN_A⟨φ²⟩/(2v²)] exp(−y/L) dy.  (8)

At this order the gate voltage of zero mean surface potential lies below the value given by (1). The reason is that holes gather where the potential is low more strongly than they leave where it is high. The size of δV depends on the variance ⟨φ²⟩, which has not been computed here. The expansion requires |φ| ≪ v. It fails around point charges located at the silicon interface, where the Coulomb potential is large and positive. At the density N_I it also fails between the charges: the mean is held at zero, so the potential there is negative, and it falls below −v over a larger area than the positive regions occupy. Together these regions cover a substantial part of the surface, so (8) does not give a reliable size for the shift. The bands are then not flat everywhere at any single gate voltage, and 2.2×10¹² cm⁻² should be read as the density of the equivalent uniform sheet.

Calculated quantities

```
relative permittivities SiO2, high-k: 3.9, 19.5
high-k physical thickness: 2.50 nm
high-k equivalent thickness: 0.50 nm
SiO2 interlayer thickness: 0.50 nm
EOT: 1.00 nm
capacitance per area: 0.03453 F/m^2
wanted shift magnitude: 100 mV
silicon acceptor density: 1.0e+24 m^-3
temperature: 300 K
silicon interface: equivalent distance 1.000 nm
  density 2.155e+16 m^-2 = 2.155e+12 cm^-2
  Poisson flat-band shift -100.0000 mV
internal interface: equivalent distance 0.500 nm
  density 4.311e+16 m^-2 = 4.311e+12 cm^-2
  Poisson flat-band shift -100.0000 mV
uniform in high-k layer: equivalent distance 0.250 nm
  density 8.621e+16 m^-2 = 8.621e+12 cm^-2
  Poisson flat-band shift -100.0000 mV
0.5 nm from gate: equivalent distance 0.100 nm
  density 2.155e+17 m^-2 = 2.155e+13 cm^-2
  Poisson flat-band shift -100.0000 mV
gate charge, silicon interface: -0.00345 C/m^2
gate charge, 0.5 nm from gate: -0.03453 C/m^2
field between gate and near sheet: 2.000e+08 V/m
density needed 0.25 nm from gate: 4.311e+17 m^-2
density needed 1.00 nm from gate: 1.078e+17 m^-2
silicon-interface density moved to 0.5 nm from gate: -10.000 mV
surface potential, clean stack at -1.0 V: -0.1764 V
  same with near-gate charge at -1.1 V: -0.1764 V
surface potential, clean stack at +1.0 V: 0.8486 V
  same with near-gate charge at +0.9 V: 0.8486 V
mean potential of discrete charges 1 nm from gate: 100.0000 mV
mean spacing, silicon interface: 6.81 nm
mean spacing, 0.5 nm from gate: 2.15 nm
all three sheets, flat-band shift at 1 nm EOT: -300.000 mV
interlayer series slope: -100.000 mV/nm
interlayer series intercept: -200.000 mV
high-k series slope versus EOT: -300.000 mV/nm
recovered silicon-interface density: 2.155e+16 m^-2
recovered internal-interface density: 4.311e+16 m^-2
remaining constant from near-gate charge: -100.000 mV
```
